\section*{Comment: a low-field cyclotron mass in GaAs is already polaron-dressed}

\section*{The argument under review}

The author wants the mass of a slow conduction electron in GaAs, including its coupling to longitudinal optical (LO) phonons. The argument has three steps. A low-field cyclotron resonance mass, $0.067$ in units of the free-electron mass $m_e$, is taken as the band mass. Extrapolation to zero magnetic field is said to have removed any phonon contribution. The mass is then multiplied by the Fröhlich factor $1+\alpha/6$.

The factor is a correct weak-coupling result. The question is which mass it multiplies. Let $m_b$ be the rigid-lattice mass: electronic polarization is included, but the ions do not respond to the electron. Let $m_p$ be the mass obtained from resonance as $B\to0$. The author's step requires $m_p=m_b$, which can be checked by calculating the resonance.

\section*{A mechanical picture}

Attach a neutral mass $M$ by a spring $k$ to a particle of mass $m$ and charge magnitude $e$. With complex plane coordinates $z$ and $Z$, and the sense of rotation chosen so that $\omega>0$ is cyclotron motion,
\begin{align}
m\ddot z&=-ieB\dot z-k(z-Z),&
M\ddot Z&=k(z-Z).
\end{align}
For motion proportional to $e^{-i\omega t}$ and $\Omega^2=k/M$, the second equation gives $Z=\Omega^2z/(\Omega^2-\omega^2)$, so $z-Z=-\omega^2z/(\Omega^2-\omega^2)$. Inserting this in the first and dividing by $-\omega z$ gives
\begin{equation}
\omega\left[m+\frac{M\Omega^2}{\Omega^2-\omega^2}\right]=eB.
\end{equation}
For $\omega\ll\Omega$ the follower moves with the charge and the resonance mass is $m+M$. On the upper branch at $\omega\gg\Omega$ the follower cannot keep up, and the mass tends to $m$. For $M/m=0.2$, diagonalization gives mass ratios $1.20001$ and $0.99998$ at $eB/m=0.01\,\Omega$ and $100\,\Omega$. A weak field therefore does not detach the follower. It makes the motion slow enough for the follower to take part. Whether a phonon cloud does the same must be settled with the Fröhlich Hamiltonian.

\section*{The mass without a magnetic field}

I consider one electron in an isotropic parabolic band, at zero temperature and to first order in $\alpha$. In this and the next section $\hbar=m_b=\omega_{\rm LO}=1$. The squared coupling per unit volume is $|V_q|^2=4\pi\alpha/(\sqrt2q^2)$. In SI units,
\begin{equation}
\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}
\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)
\sqrt{\frac{m_b}{2\hbar\omega_{\rm LO}}},
\end{equation}
where $\hbar\omega_{\rm LO}$ is an energy and $\varepsilon_\infty,\varepsilon_s$ are the high-frequency and static dielectric constants.

An electron of momentum $P<\sqrt2$ can virtually emit a phonon $\mathbf q$. The intermediate state lies above the initial one by $1+(\mathbf P-\mathbf q)^2/2-P^2/2=1+q^2/2-Pq\mu$, where $\mu$ is the cosine of the angle between $\mathbf P$ and $\mathbf q$. Since $d^3q=2\pi q^2\,dq\,d\mu$, second-order perturbation theory gives
\begin{equation}
\Delta E(P)=-\frac{\alpha}{\sqrt2\pi}
\int_0^\infty dq\int_{-1}^{1}\frac{d\mu}{1+q^2/2-Pq\mu}.
\end{equation}
The integrand is unchanged when $q$ and $\mu$ both change sign, so the $q$ integral may be taken over the whole line and halved. The denominator is $\frac12[(q-P\mu)^2+2-P^2\mu^2]$, and the halved integral equals $\pi/\sqrt{2-P^2\mu^2}$. Hence
\begin{align}
\Delta E(P)&=-\frac{\alpha}{\sqrt2}\int_{-1}^{1}
\frac{d\mu}{\sqrt{2-P^2\mu^2}}
=-\alpha\frac{\sqrt2}{P}\arcsin\frac{P}{\sqrt2}\\
&=-\alpha\left(1+\frac{P^2}{12}+\cdots\right).
\end{align}
At $P=0.8$, direct quadrature and the arcsine both give $-\Delta E/\alpha=1.062895$. Adding the kinetic energy,
\begin{equation}
E(P)=-\alpha+\frac{P^2}{2}\left(1-\frac\alpha6\right)+\cdots .
\end{equation}
The inverse curvature is $1/(1-\alpha/6)=1+\alpha/6+O(\alpha^2)$. This is the factor the author uses, and it multiplies the mass in the Hamiltonian, $m_b$.

\section*{The mass seen by resonance}

Let $\lambda=eB/(m_b\omega_{\rm LO})$ in ordinary notation, so that $\lambda$ is the undressed cyclotron frequency in the present units. For Landau level $n$ at zero momentum along the field,
\begin{equation}
\Delta E_n=-\int\frac{d^3q}{(2\pi)^3}|V_q|^2\sum_{n'}
\frac{|F_{n'n}|^2}{1+(n'-n)\lambda+q_z^2/2}.
\end{equation}
The factor $e^{-i\mathbf q\cdot\mathbf r}$ separates into a cyclotron part and an orbit-centre part. The latter is unitary, so summing over final orbit centres gives one. With a suitable phase of the ladder operator $c$, the cyclotron part is $F_{n'n}=\langle n'|e^{-i\kappa(c+c^\dagger)}|n\rangle$, where $\kappa^2=Q=q_\perp^2/(2\lambda)$.

Each denominator $D$ is written as $\int_0^\infty e^{-Dt}dt$. For the levels $n=0,1$ this needs $\lambda<1$, because the smallest $D$ is $1-\lambda$. With $x=\lambda t$ and $N=c^\dagger c$, the required sum is
\begin{equation}
R_n=\sum_{n'}|F_{n'n}|^2e^{-(n'-n)x}
=\langle n|e^{i\kappa(c+c^\dagger)}e^{-xN}
e^{-i\kappa(c+c^\dagger)}e^{xN}|n\rangle .
\end{equation}
Conjugation by $e^{-xN}$ sends $c\to ce^x$ and $c^\dagger\to c^\dagger e^{-x}$. The product is then $e^Ae^C$ with $A=i\kappa(c+c^\dagger)$ and $C=-i\kappa(ce^x+c^\dagger e^{-x})$. Their commutator is the number $-2Q\sinh x$, so
\begin{equation}
e^Ae^C=e^{-Q\sinh x}e^{uc+vc^\dagger},\quad
u=i\kappa(1-e^x),\quad v=i\kappa(1-e^{-x}).
\end{equation}
Here $uv=2Q(\cosh x-1)=4Q\sinh^2(x/2)$. Normal ordering gives $e^{uc+vc^\dagger}=e^{uv/2}e^{vc^\dagger}e^{uc}$. The expectation value of the last two factors is $1$ for $n=0$ and $1+uv$ for $n=1$. Since $\cosh x-\sinh x=e^{-x}$,
\begin{equation}
R_0=e^{-Q(1-e^{-x})},\qquad
R_1=R_0\left[1+4Q\sinh^2(x/2)\right].
\end{equation}

Define $a=(1-e^{-\lambda t})/\lambda$ and $b=4\sinh^2(\lambda t/2)/\lambda$. Then $R_1-R_0=(q_\perp^2b/2)e^{-q_\perp^2a/2}$. Now let $\mu$ be the cosine of the angle between $\mathbf q$ and the field, so that $q_\perp^2=q^2(1-\mu^2)$. The total Gaussian exponent is $-gq^2/2$, with $g=a+(t-a)\mu^2$. Using $\int_0^\infty q^2e^{-gq^2/2}dq=\sqrt{\pi/2}\,g^{-3/2}$, the numerical prefactor is
\begin{equation}
\frac{4\pi\alpha}{\sqrt2(2\pi)^3}\,(2\pi)\,\frac12\sqrt{\frac\pi2}
=\frac{\alpha}{4\sqrt\pi}.
\end{equation}
The $0\to1$ transition energy is therefore $\lambda[1-\alpha S(\lambda)]$, with
\begin{equation}
S(\lambda)=\frac1{4\sqrt\pi\lambda}\int_0^\infty dt\,e^{-t}b
\int_{-1}^{1}d\mu\,(1-\mu^2)g^{-3/2}.
\end{equation}

For small $\lambda$, $b=\lambda t^2+O(\lambda^3)$ and $g=t-\frac12\lambda t^2(1-\mu^2)+O(\lambda^2)$. Thus $g^{-3/2}=t^{-3/2}[1+\frac34\lambda t(1-\mu^2)+\cdots]$. The integrals of $1-\mu^2$ and $(1-\mu^2)^2$ over $\mu$ are $4/3$ and $16/15$, which gives
\begin{align}
S(\lambda)&=\frac1{4\sqrt\pi}\int_0^\infty dt\,e^{-t}t^{1/2}
\left(\frac43+\frac45\lambda t+\cdots\right)\\
&=\frac14\left(\frac23+\frac35\lambda+\cdots\right)
=\frac16\left(1+\frac9{10}\lambda+\cdots\right),
\end{align}
where the two time integrals are $\sqrt\pi/2$ and $3\sqrt\pi/4$.

The zero-field limit is $1/6$, the coefficient found from the dispersion. Hence, to first order in $\alpha$,
\begin{equation}
m_p=m_b\left[1+\frac{\alpha(m_b)}6\right].
\label{eq:dressed}
\end{equation}
Extrapolation removes the term $9\lambda/10$ but leaves the $1/6$. The author's second step fails here, and the third then applies the dressing twice.

As a test at a field where the expansion is no longer good, $\lambda=0.5$, the integral gives $S=0.3004$ and a direct sum over Landau levels also gives $0.3004$. The two-term expansion would give $0.242$. Near $\lambda=1$ the denominator for emission from level 1 to level 0 vanishes, and this perturbation theory fails.

\section*{Numbers for a GaAs-like case}

Take $m_p=0.067\,m_e$, $\varepsilon_\infty=10.9$, $\varepsilon_s=12.9$ and $\hbar\omega_{\rm LO}=36$ meV. Equation~(\ref{eq:dressed}) must be solved for $m_b$, since $\alpha$ depends on it. The right-hand side increases with $m_b$, so there is one root: $m_b=0.06622\,m_e$, with $\alpha=0.0712$ and $\alpha/6=1.19\%$. The check is $0.066215\times1.01186=0.06700$.

The author's recipe gives instead $0.067\times1.01193=0.06780$, which is $1.19\%$ above the measured mass. Evaluating $\alpha$ at $m_p$ rather than $m_b$ changes the factor only from $1.01186$ to $1.01193$. The error lies in the second multiplication. In a parabolic band at 1 T, the measured mass corresponds to a resonance energy of $1.728$ meV and the double-counted mass to $1.708$ meV.

Band nonparabolicity also raises the apparent mass, and it behaves differently under extrapolation. Let $E_g$ be the gap and $\omega_b=eB/m_b$. In a simple two-band model, $E(1+E/E_g)=\epsilon$ with $\epsilon=(n+\frac12)\hbar\omega_b$, so $E\simeq\epsilon-\epsilon^2/E_g$. The $0\to1$ energy is then
\begin{equation}
\hbar\omega_b-\frac{(\hbar\omega_b)^2}{E_g}\left(\frac94-\frac14\right)
=\hbar\omega_b\left(1-\frac{2\hbar\omega_b}{E_g}\right).
\end{equation}
For $E_g=1.5$ eV and $\hbar\omega_b=1.748$ meV at 1 T, the mass in this model rises by $2\times1.748/1500=0.23\%$. The split-off valence band, left out here, would lower this figure slightly, to about $0.22\%$. The higher conduction bands, also left out, act the other way: fourteen-band $\mathbf k\cdot\mathbf p$ estimates give roughly $0.24$--$0.28\%$, depending on the parameter set. The two-band figure is therefore not an upper bound for GaAs. The field-dependent part of the polaron shift adds $0.05\%$.

Model resonance energies containing both effects, added independently, give apparent masses of $0.06711$, $0.06720$, $0.06730$ and $0.06740\,m_e$ at $0.5$, $1$, $1.5$ and $2$ T. A quadratic fit extrapolates to $0.06701\,m_e$: the dressed mass, not $0.06622\,m_e$. The excess over $0.067$ is about $0.014\%$, which is $(\alpha/6)^2$. It arises because the calculated energy contains $1-\alpha/6$, whose inverse differs from $1+\alpha/6$ at that order. Second-order dressing has not been calculated, so this figure indicates its scale and no more.

\section*{Conditions in a real sample}

The inputs are rough values for GaAs. The difference of inverse dielectric constants is sensitive to small changes: raising $\varepsilon_\infty$ by $0.1$, with $m_b$ and the other inputs fixed, lowers $\alpha$ by $5.9\%$. The dressing then falls from $1.19\%$ to $1.12\%$, which does not affect the argument. For a clean sample with mobility $2\times10^5$ cm$^2$/Vs, $\omega_c\tau=\mu_{\rm mob}B=20$ at 1 T. In a Drude model the relative half-width is $1/20=5\%$, so the line centre must be located well within the linewidth to resolve a $1.2\%$ difference. At $10^{14}$ cm$^{-3}$ the squared ratio of plasma to LO frequency is $1.5\times10^{-4}$, which suggests weak screening of the phonon coupling. The plasma energy, $0.40$ meV with $\varepsilon_s$, is not small against the cyclotron energy, however. For a thin sample with the light travelling along the field (Faraday geometry) the Drude absorption peak stays at $\omega_c$. With the light travelling across the field and polarized perpendicular to it (Voigt geometry) the peak moves to about $\sqrt{\omega_c^2+\omega_p^2}$. This lowers the apparent mass by $2.6\%$ at 1 T and by more at lower field, so the extrapolation to $B\to0$ used above assumes Faraday geometry or a much lower density. At 4.2 K the thermal energy, $0.36$ meV, exceeds the Fermi energy of $0.12$ meV, so free electrons at this density are not degenerate. In equilibrium, however, most of them would be bound to donors at 4.2 K, because at this density a hydrogenic binding energy of about $5.5$ meV, fifteen times the thermal energy, is ample to hold them. The estimates at this temperature therefore assume that the free-electron density is maintained, for example by illumination.

Room temperature breaks the assumptions. For an electron of energy $\epsilon$ the same band model raises the mass by about $2\epsilon/E_g$. With $\epsilon=\frac32k_BT$ and the gap held at 1.5 eV, this is $3\times25.9/1500=5.2\%$ at 300 K, more than four times the dressing. A resonance line weights each electron by its squared velocity, which raises the effective energy to $\frac52k_BT$, so the centroid of the line would shift by about $5k_BT/E_g$, between $8\%$ and $9\%$. The LO-phonon occupation is then $0.33$, so the zero-temperature factor should not be used either.

\section*{Requested revision}

In formulas for slow bulk electrons at low temperature that do not treat the LO phonons explicitly, the low-field resonance mass should be used as it stands. The factor $1+\alpha/6$ is a three-dimensional result. In a narrow quantum well the in-plane dressing is larger: about $1.8\%$ for an infinite 10 nm well with bulk phonons, tending to $\pi\alpha/8=2.8\%$ in the two-dimensional limit. If the author starts from the Fröhlich Hamiltonian, its kinetic term needs $m_b$ from equation~(\ref{eq:dressed}); the interaction then restores the dressing. A mass computed for a rigid lattice is a different input, and it should be multiplied by $1+\alpha/6$ once before comparison with low-field resonance. The manuscript should state which of these masses it uses. The numerical output below gives the values to more digits.

\section*{Computed values}
\begin{verbatim}
Spring model: follower/bare mass = 0.200
Spring model: low-field mass/bare mass = 1.20001
Spring model: high-field mass/bare mass = 0.99998
Dispersion test momentum (polaron units) = 0.80
Dispersion shift/alpha, quadrature = 1.0628950
Dispersion shift/alpha, arcsine = 1.0628950
Zero-field dressing coefficient = 0.166760
Landau test frequency ratio = 0.50
Landau coefficient, integral = 0.300410
Landau coefficient, explicit sum = 0.300388
Landau coefficient at ratio 0.001 = 0.166817
Relative field slope at ratio 0.005 = 0.9039
Input low-field mass = 0.0670 m_e
Input high-frequency dielectric constant = 10.9
Input static dielectric constant = 12.9
Input LO-phonon energy = 36.0 meV
Input band gap = 1.50 eV
Frohlich coupling alpha = 0.07115
Dressing alpha/6 = 1.186 percent
Recovered bare mass = 0.066215 m_e
Double-counted mass = 0.067799 m_e
Double-counting error = 1.193 percent
B = 0.5 T: energy = 0.86257 meV, apparent mass = 0.067106 m_e
B = 1.0 T: energy = 1.72263 meV, apparent mass = 0.067204 m_e
B = 1.5 T: energy = 2.58015 meV, apparent mass = 0.067303 m_e
B = 2.0 T: energy = 3.43513 meV, apparent mass = 0.067402 m_e
Extrapolated zero-field mass = 0.067010 m_e
1 T energy, bare mass = 1.74837 meV
1 T energy, measured mass = 1.72788 meV
1 T energy, double-counted = 1.70751 meV
1 T cyclotron/LO frequency ratio = 0.04857
1 T nonparabolic mass shift = 0.2328 percent
1 T extra polaron mass shift = 0.0541 percent
Alpha-squared order estimate = 0.0141 percent
Polaron length = 3.998 nm
Magnetic length at 1 T = 25.656 nm
Input electron density = 1.0e+14 cm^-3
Input mobility = 2.0e+05 cm2/Vs
Mobility times field at 1 T = 20.00
Plasma energy = 0.4345 meV
Squared plasma/LO ratio = 1.457e-04
Zero-field Fermi energy = 0.1173 meV
Thermal energy at 4.2 K = 0.3619 meV
Thermal energy at 300 K = 25.852 meV
LO-phonon occupation at 300 K = 0.3306
Thermal nonparabolic shift at 300 K = 5.17 percent
Alpha if eps_inf rises by 0.1 = 0.06698
Resulting change in alpha = -5.86 percent
\end{verbatim}
